# Why a photoluminescence intensity ratio is not automatically internal quantum efficiency: a numerical check

```python
"""
Result under test: with equal pump absorption and light collection at both
temperatures, the photoluminescence ratio R = I(300 K)/I(10 K) equals
eta(300 K)/eta(10 K), not eta(300 K).  A loss k0 that survives cooling makes
R too large by 1 + k0/k_r(10 K), and may rank a worse well above a better one.

eta  internal quantum efficiency = k_r/(k_r + k_n);  tau = 1/(k_r + k_n)
k_r  radiative rate of a photo-hole in an n-doped well = A * F(T)
A    rate of a hole facing a filled electron state; F = mean electron filling
k_n  nonradiative rate = k0 + k1 exp(-Ea/kT)
Energies in eV, lengths in nm, rates in 1/ns, sheet densities in cm^-2.
Material parameters are rough values for a GaAs/AlGaAs quantum well.  The one
parabolic in-plane hole mass is reasonable at 10 K only: valence-band mixing
makes k_r(300 K) of a real well about three times smaller than computed here.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

KB = sc.k / sc.e
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m, eV nm^2
COLD, HOT = 10.0, 300.0
ME, MH = 0.067, 0.20                               # in-plane masses / m
MZ_HH, MZ_LH = 0.35, 0.09                          # growth-axis masses / m
WIDTH, DEPTH_E, DEPTH_H = 8.0, 0.24, 0.14
DENSITY, INDEX, EP, EPS = 5e11, 3.6, 25.0, 12.9
K0, K1, EA = 2.0, 60.0, 0.060
PUMP_EV, PUMP_W, STEP_ABS = 1.68, 10.0, 0.01
BARRIER_TOTAL, AUGER = 40.0, 1e-29                 # nm, cm^6/s


def gap(temp):
    return 1.519 - 0.54e-3 * temp**2 / (temp + 204.0)


def levels(depth, mass):
    """Bound levels of the finite well by finite differences."""
    dz = 0.04
    z = (np.arange(-500, 500) + 0.5) * dz
    hop = H2M / mass / dz**2
    diag = 2 * hop + np.where(abs(z) > WIDTH / 2, depth, 0.0)
    return eigh_tridiagonal(diag, -hop * np.ones(len(z) - 1),
                            eigvals_only=True, select='v',
                            select_range=(0.0, depth))


el, hh, lh = (levels(DEPTH_E, ME), levels(DEPTH_H, MZ_HH),
              levels(DEPTH_H, MZ_LH))
# matching condition of the ground state as an independent check
strength = WIDTH / 2 * np.sqrt(DEPTH_E * ME / H2M)
theta = brentq(lambda t: t * np.tan(t) - np.sqrt(strength**2 - t**2),
               1e-6, np.pi / 2 - 1e-9)
assert abs(el[0] - H2M / ME * (2 * theta / WIDTH)**2) < 1e-4

photon = gap(COLD) + el[0] + hh[0]
omega = photon * sc.e / sc.hbar
A = (2 / 3 * INDEX * sc.alpha * omega * EP * sc.e
     / (sc.m_e * sc.c**2) * 1e-9)

# Golden rule in Gaussian units: explicit sum over directions, polarizations
q, m = sc.e * sc.c * 10, sc.m_e * 1e3
hb, c = sc.hbar * 1e7, sc.c * 100
P2 = m * EP * sc.e * 1e7 / 2
HH_DIP = [np.array([1, 1j, 0]) / np.sqrt(2)]
LH_DIP = [np.array([1, 1j, 0]) / np.sqrt(6),
          np.array([0, 0, np.sqrt(2 / 3)])]


def pattern(dipoles, cos_t, phi):
    sin_t = np.sqrt(1 - cos_t**2)
    pol1 = np.array([cos_t * np.cos(phi), cos_t * np.sin(phi), -sin_t])
    pol2 = np.array([-np.sin(phi), np.cos(phi), 0.0])
    return sum(abs(pol @ d)**2 for d in dipoles for pol in (pol1, pol2))


nodes, weights = np.polynomial.legendre.leggauss(12)
angles = np.arange(16) * 2 * np.pi / 16
for dip in (HH_DIP, LH_DIP):
    solid = sum(w * pattern(dip, x, f) * 2 * np.pi / 16
                for x, w in zip(nodes, weights) for f in angles)
    coupling2 = (q / (m * c))**2 * 2 * np.pi * hb * c**2 / (INDEX**2 * omega)
    mode_density = INDEX**3 * omega**2 / ((2 * np.pi * c)**3 * hb)
    golden = 2 * np.pi / hb * coupling2 * mode_density * P2 * solid * 1e-9
    assert abs(golden / A - 1) < 1e-6
normal_lh = pattern(LH_DIP, 1.0, 0.3) / pattern(HH_DIP, 1.0, 0.3)
assert abs(normal_lh - 1 / 3) < 1e-12


def fermi(density):
    return 2 * np.pi * H2M * density * 1e-14 / ME


def filling(temp, density=DENSITY):
    zeta = np.log(np.expm1(fermi(density) / (KB * temp)))
    return quad(lambda y: np.exp(-y) * expit(zeta - y * MH / ME),
                0, 60, points=[1, 5, 15], limit=200)[0]


# Explicit k states of a 1000 nm square, chemical potential found by counting
side = 1000.0
k_axis = np.arange(-350, 351) * 2 * np.pi / side
k2 = k_axis[:, None]**2 + k_axis[None, :]**2
for temp in (COLD, 60.0, HOT):
    kt = KB * temp
    target = DENSITY * 1e-14 * side**2
    mu = brentq(lambda u: 2 * expit((u - H2M * k2 / ME) / kt).sum() - target,
                -0.5, 0.5)
    hole = np.exp(-H2M * k2 / MH / kt)
    direct = (hole * expit((mu - H2M * k2 / ME) / kt)).sum() / hole.sum()
    assert abs(direct - filling(temp)) < 2e-4


def dilute_law(temp, density):
    return 2 * np.pi * H2M * density * 1e-14 / ((ME + MH) * KB * temp)


assert abs(filling(HOT, 1e9) / dilute_law(HOT, 1e9) - 1) < 2e-3


def k_rad(temp):
    return A * filling(temp)


def k_heat(temp):
    return K1 * np.exp(-EA / (KB * temp))


def eta(kr, kn):
    return kr / (kr + kn)


kr_c, kr_h = k_rad(COLD), k_rad(HOT)
th_c, th_h = k_heat(COLD), k_heat(HOT)


def summary(k0, cold_rate=kr_c, hot_rate=kr_h):
    low, high = eta(cold_rate, k0 + th_c), eta(hot_rate, k0 + th_h)
    return low, high, high / low


lossy, clean = summary(K0), summary(0.0)

# Random clocks: each pair dies by whichever process fires first
rng = np.random.default_rng(7)
pairs = 1_000_000


def count(kr, k0, kth):
    t_rad = rng.exponential(1 / kr, pairs)
    t_res = rng.exponential(1 / k0, pairs) if k0 else np.full(pairs, np.inf)
    t_heat = rng.exponential(1 / kth, pairs) if kth > 1e-20 else np.inf
    t_loss = np.minimum(t_res, t_heat)
    return np.mean(t_rad < t_loss), np.mean(np.minimum(t_rad, t_loss))


counted = []
for k0, model in ((K0, lossy), (0.0, clean)):
    low, life_low = count(kr_c, k0, th_c)
    high, life_high = count(kr_h, k0, th_h)
    assert abs(low - model[0]) < 0.004
    assert abs(high / model[1] - 1) < 0.03
    assert abs(high / low / model[2] - 1) < 0.03
    assert abs(life_low * (kr_c + k0 + th_c) - 1) < 0.01
    assert abs(life_high * (kr_h + k0 + th_h) - 1) < 0.01
    counted.append((low, high, high / low))
assert counted[0][1] < counted[1][1] and counted[0][2] > counted[1][2]
assert abs(counted[0][2] / counted[0][1] / (1 + K0 / kr_c) - 1) < 0.01

# Ranking criterion on both sides of its threshold, and large-loss limit
threshold = kr_c - kr_h
for scale, sign in ((0.7, -1), (1.3, 1)):
    ratios = [eta(kr_h, k0 + scale * threshold) / eta(kr_c, k0)
              for k0 in (0.0, 0.5, 2.0, 8.0)]
    assert np.all(sign * np.diff(ratios) > 0)
huge = summary(1e6)
assert huge[1] < 1e-5 and abs(huge[2] / (kr_h / kr_c) - 1) < 1e-4

# Twin well: same relative intensity and lifetime, but eta(10 K) = 1
table = []
for temp in (10.0, 20.0, 50.0, 100.0, 200.0, 300.0):
    kr, kn = k_rad(temp), K0 + k_heat(temp)
    tau, rel = 1 / (kr + kn), eta(kr, kn) / lossy[0]
    table.append((temp, kr, kn, tau, eta(kr, kn), rel,
                  rel / tau, (1 - rel) / tau))
for temp in np.linspace(10, 300, 59):
    assert eta(k_rad(temp), K0 + k_heat(temp)) / lossy[0] <= 1 + 1e-9
assert table[1][5] > 0.97 and lossy[0] < 0.6        # plateau, yet poor yield


def light(kr, kn):
    """Emission under a modulated weak pump."""
    times = np.linspace(0, 6, 61)
    run = solve_ivp(lambda t, p: 1 + np.sin(5 * t) - (kr + kn) * p,
                    (0, 6), [0.0], t_eval=times, rtol=1e-9, atol=1e-11)
    return kr * run.y[0]


for row in table:
    gapline = light(row[1], row[2]) - lossy[0] * light(row[6], row[7])
    assert np.max(abs(gapline)) < 1e-6

# Power law with electron density N + p kept in the radiative rate
flux = PUMP_W / (PUMP_EV * sc.e) * 1e-9             # photons / cm^2 / ns


def open_steps(temp):
    """Absorption steps below the pump energy, heavy-hole step = 1."""
    room = PUMP_EV - gap(temp)
    heavy = sum(e + h < room for e, h in zip(el, hh))
    light_h = sum(e + h < room for e, h in zip(el, lh))
    return heavy + light_h * normal_lh


def steady(temp, rate):
    loss = K0 + k_heat(temp)
    p = brentq(lambda x: x * (A * filling(temp, DENSITY + x) + loss) - rate,
               0.0, rate / loss)
    return p, A * filling(temp, DENSITY + p) * p


slopes, holes = [], []
for temp in (COLD, HOT):
    rate = flux * STEP_ABS * open_steps(temp)
    emitted = [steady(temp, f * rate)[1] for f in (0.1, 10.0)]
    slopes.append(np.log(emitted[1] / emitted[0]) / np.log(100.0))
    holes.append(steady(temp, rate)[0])
    assert abs(slopes[-1] - 1) < 0.01

# Sizes of neglected effects
kt = KB * HOT
w_hh = np.exp(-(hh - hh[0]) / kt)
w_lh = np.exp(-(lh - hh[0]) / kt)
bright = (w_hh[0] + w_lh[0]) / (w_hh.sum() + w_lh.sum())
collect = (w_hh[0] + normal_lh * w_lh[0]) / (w_hh[0] + w_lh[0])
sub_lossy = summary(K0, hot_rate=kr_h * bright)
sub_clean = summary(0.0, hot_rate=kr_h * bright)
coul_lossy = summary(K0, cold_rate=2 * kr_c)
coul_clean = summary(0.0, cold_rate=2 * kr_c)
warm = summary(K0, cold_rate=k_rad(30.0))
absorb = open_steps(HOT) / open_steps(COLD)
for bad, good in ((sub_lossy, sub_clean), (coul_lossy, coul_clean)):
    assert bad[1] < good[1] and bad[2] > good[2]
wave = sc.h / np.sqrt(2 * np.pi * MZ_HH * sc.m_e * sc.k * HOT) * 1e9
in_barrier = BARRIER_TOTAL / wave * np.exp(-(DEPTH_H - hh[0]) / kt)
second = np.exp(-(el[1] - el[0]) / kt)
auger = AUGER * (DENSITY / (WIDTH * 1e-7))**2 * 1e-9
degenerate = holes[0] * 1e-14 * 2 * np.pi * H2M / MH / (KB * COLD)
rydberg2d = (4 * sc.Rydberg * sc.h * sc.c / sc.e
             * ME * MH / (ME + MH) / EPS**2)
power_weight = (gap(HOT) + el[0] + hh[0]) / photon

print(f"Well {WIDTH:.0f} nm; depths e/h {DEPTH_E*1e3:.0f}/{DEPTH_H*1e3:.0f} meV")
print(f"In-plane masses e/h {ME}/{MH} m; z masses hh/lh {MZ_HH}/{MZ_LH} m")
print(f"N {DENSITY:.1e} cm^-2; index {INDEX}; E_p {EP} eV; eps {EPS}")
print(f"Losses: k0 {K0} /ns; k1 {K1} /ns; Ea {EA*1e3:.0f} meV")
print("Electron levels (meV):", np.round(el * 1e3, 1))
print("Heavy-hole levels (meV):", np.round(hh * 1e3, 1))
print("Light-hole levels (meV):", np.round(lh * 1e3, 1))
print(f"Gap 10 K / 300 K: {gap(COLD):.3f} / {gap(HOT):.3f} eV")
print(f"Photon energy 10 K: {photon:.3f} eV = "
      f"{sc.h*sc.c/sc.e/photon*1e9:.0f} nm")
print(f"A {A:.3f} /ns; 1/A {1/A:.3f} ns; E_F {fermi(DENSITY)*1e3:.2f} meV")
print(f"Filling F 10 K / 300 K: {filling(COLD):.4f} / {filling(HOT):.4f}")
print(f"Dilute-law F at 300 K: {dilute_law(HOT, DENSITY):.4f}")
print(f"Thermal loss at 300 K: {th_h:.3f} /ns")
print("T(K) k_r k_n(/ns) tau(ns) eta R | twin k_r k_n(/ns)")
for r in table:
    print(f"{r[0]:4.0f} {r[1]:.3f} {r[2]:.3f} {r[3]:.4f} {r[4]:.4f} "
          f"{r[5]:.4f} | {r[6]:.3f} {abs(r[7]):.3f}")
print("Well: eta(10 K), eta(300 K), R")
for name, s in (("lossy", lossy), ("clean", clean)):
    print(f"{name}: {s[0]:.4f} {s[1]:.4f} {s[2]:.4f}")
print(f"Overstatement R/eta(300 K), lossy: {lossy[2]/lossy[1]:.3f}")
print("Random-clock count, lossy:", np.round(counted[0], 4))
print("Random-clock count, clean:", np.round(counted[1], 4))
print(f"Ranking test: k_r(H)+thermal {kr_h+th_h:.3f} > k_r(L) {kr_c:.3f} /ns")
print("k0 (/ns): eta(10 K), eta(300 K), R")
for k0 in (0.0, 1.0, 2.0, 5.0, 20.0):
    s = summary(k0)
    print(f"{k0:4.0f}: {s[0]:.4f} {s[1]:.4f} {s[2]:.4f}")
print(f"Limit of R for very large k0: {kr_h/kr_c:.4f}")
print(f"Pump {PUMP_EV} eV, {PUMP_W:.0f} W/cm2; absorption {STEP_ABS} per hh step")
print(f"Power-law slope (1-100 W/cm2), carriers held at 10/300 K: "
      f"{slopes[0]:.5f} / {slopes[1]:.5f}")
print(f"Hole density 10/300 K: {holes[0]:.2e} / {holes[1]:.2e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"Bright-hole share {bright:.3f}; normal collection factor {collect:.3f}")
print(f"With both, lossy: eta(300 K) {sub_lossy[1]:.4f}, "
      f"R {collect*sub_lossy[2]:.4f}")
print(f"With both, clean: eta(300 K) {sub_clean[1]:.4f}, "
      f"R {collect*sub_clean[2]:.4f}")
print(f"Absorbed pump 300 K / 10 K from open steps: {absorb:.3f}")
print(f"All three, lossy: R {absorb*collect*sub_lossy[2]:.4f}")
print(f"2D exciton binding limit: {rydberg2d*1e3:.1f} meV")
print(f"Cold k_r doubled, lossy: eta(10 K) {coul_lossy[0]:.4f}, "
      f"R {coul_lossy[2]:.4f}")
print(f"Cold k_r doubled, clean: R {coul_clean[2]:.4f}")
print(f"Carriers at 30 K: eta(cold) {warm[0]:.4f}, R {warm[2]:.4f}")
print(f"Barrier/well hole ratio, 300 K, {BARRIER_TOTAL:.0f} nm: {in_barrier:.4f}")
print(f"Second electron subband Boltzmann factor, 300 K: {second:.4f}")
print(f"Auger rate for C={AUGER:.0e} cm^6/s: {auger:.5f} /ns")
print(f"Hole degeneracy parameter at 10 K: {degenerate:.5f}")
print(f"Band-edge photon energy, hot/cold ratio: {power_weight:.4f}")
print("every check passed")
```

It prints:

```
Well 8 nm; depths e/h 240/140 meV
In-plane masses e/h 0.067/0.2 m; z masses hh/lh 0.35/0.09 m
N 5.0e+11 cm^-2; index 3.6; E_p 25.0 eV; eps 12.9
Losses: k0 2.0 /ns; k1 60.0 /ns; Ea 60 meV
Electron levels (meV): [ 44.9 165.8]
Heavy-hole levels (meV): [11.2 44.1 95.3]
Light-hole levels (meV): [ 30.9 110.7]
Gap 10 K / 300 K: 1.519 / 1.423 eV
Photon energy 10 K: 1.575 eV = 787 nm
A 2.050 /ns; 1/A 0.488 ns; E_F 17.86 meV
Filling F 10 K / 300 K: 0.9988 / 0.1645
Dilute-law F at 300 K: 0.1734
Thermal loss at 300 K: 5.891 /ns
T(K) k_r k_n(/ns) tau(ns) eta R | twin k_r k_n(/ns)
  10 2.048 2.000 0.2471 0.5059 1.0000 | 4.048 0.000
  20 1.973 2.000 0.2517 0.4966 0.9816 | 3.900 0.073
  50 1.444 2.000 0.2904 0.4193 0.8288 | 2.854 0.590
 100 0.893 2.057 0.3390 0.3028 0.5986 | 1.766 1.184
 200 0.491 3.846 0.2306 0.1133 0.2239 | 0.971 3.366
 300 0.337 7.891 0.1215 0.0410 0.0810 | 0.666 7.562
Well: eta(10 K), eta(300 K), R
lossy: 0.5059 0.0410 0.0810
clean: 1.0000 0.0541 0.0541
Overstatement R/eta(300 K), lossy: 1.977
Random-clock count, lossy: [0.5052 0.041  0.0812]
Random-clock count, clean: [1.     0.0539 0.0539]
Ranking test: k_r(H)+thermal 6.228 > k_r(L) 2.048 /ns
k0 (/ns): eta(10 K), eta(300 K), R
   0: 1.0000 0.0541 0.0541
   1: 0.6719 0.0466 0.0694
   2: 0.5059 0.0410 0.0810
   5: 0.2905 0.0300 0.1033
  20: 0.0929 0.0129 0.1384
Limit of R for very large k0: 0.1646
Pump 1.68 eV, 10 W/cm2; absorption 0.01 per hh step
Power-law slope (1-100 W/cm2), carriers held at 10/300 K: 1.00000 / 1.00041
Hole density 10/300 K: 1.22e+08 / 1.05e+08 cm^-2
NEGLECTED EFFECTS
Bright-hole share 0.812; normal collection factor 0.788
With both, lossy: eta(300 K) 0.0335, R 0.0522
With both, clean: eta(300 K) 0.0444, R 0.0350
Absorbed pump 300 K / 10 K from open steps: 1.750
All three, lossy: R 0.0914
2D exciton binding limit: 16.4 meV
Cold k_r doubled, lossy: eta(10 K) 0.6719, R 0.0610
Cold k_r doubled, clean: R 0.0541
Carriers at 30 K: eta(cold) 0.4745, R 0.0864
Barrier/well hole ratio, 300 K, 40 nm: 0.0377
Second electron subband Boltzmann factor, 300 K: 0.0093
Auger rate for C=1e-29 cm^6/s: 0.00391 /ns
Hole degeneracy parameter at 10 K: 0.00170
Band-edge photon energy, hot/cold ratio: 0.9389
every check passed
```
